# Temperature-independent longitudinal coupling in an ideal second-order ferroelectric, part 2

How does the longitudinal coupling factor $k$ of a ferroelectric bar behave near a second-order transition at $T_0$, and what changes the ideal mean-field result? The bar is a uniform single domain with free sides, poled along its length. Polarization $P$, field $E$, tensile stress $\sigma$ and strain $x$ refer to that axis. The algebra uses Gaussian units, the numerical example SI.

The energy density $G(P,\sigma,T)$, with $S$ the entropy per volume, obeys

$$dG=E\,dP-x\,d\sigma-S\,dT ,$$

$$G=-\tfrac12AP^2+\tfrac14bP^4-\tfrac12s\sigma^2-Q\sigma P^2,\qquad a,b,s>0,\quad Q\neq0 .$$

Here $A=a(T_0-T)$, $b$ is the quartic coefficient, $s$ the compliance at fixed $P$, and $Q$ the electrostrictive coefficient. The equations of state are

$$E=-AP+bP^3-2Q\sigma P,\qquad x=s\sigma+QP^2 .$$

The coupling factor is defined by

$$k^2=\frac{4\pi d^2}{\varepsilon s^E},$$

with piezoelectric coefficient $d$, constant-stress permittivity $\varepsilon$ and constant-field compliance $s^E$.

In the ideal case (isothermal small signals, no bias or static stress, $D=4\pi P$), the spontaneous polarization below $T_0$ is given by $P_0^2=A/b$. The susceptibility is $\chi=1/(2A)$, and $d=2QP_0\chi$, $s^E=s+2Q^2/b$, $\varepsilon=4\pi\chi$. Then $k^2=2Q^2/(bs+2Q^2)$, independent of temperature; $k\to1$ for $b\to0$ at fixed $Q$ and $s$. Above $T_0$, $k=0$. At constant strain the susceptibility is $\chi^x=(1-k^2)\chi$.

Whenever $dP=\chi(dE+2QP\,d\sigma)$ and $dx=s\,d\sigma+2QP\,dP$,

$$k^2=\frac{4Q^2P^2\chi}{s+4Q^2P^2\chi}=\frac{4Q^2P^2}{s/\chi+4Q^2P^2}.\qquad(\ast)$$

The example has rough parameters on the BaTiO$_3$ scale, but with positive $b$:

$$T_0=390\ \text{K},\quad a=6.7\times10^5\ \text{V m/(C K)},\quad b=2.0\times10^9\ \text{V m}^5/\text{C}^3,$$

$$Q=0.11\ \text{m}^4/\text{C}^2,\quad s=9.0\ \text{TPa}^{-1} .$$

Its ideal coupling factor is $k=0.757$. A first table listed the ideal $P_0$, $\varepsilon$, $d$ and $k$ at 1, 10, 50 and 90 K below $T_0$.

### Background permittivity

Other electronic and ionic displacements also polarize. Let them add a constant $\varepsilon_b$ that does not couple to strain, so that $D=\varepsilon_bE+4\pi P$. Then $d$ and $s^E$ are unchanged, but $\varepsilon=\varepsilon_b+4\pi\chi$. Inserting this in the definition gives

$$k^2=\frac{2Q^2}{bs+2Q^2}\;\frac{4\pi\chi}{\varepsilon_b+4\pi\chi} .$$

The background stores electrical energy that is not exchanged with strain, so it lowers $k$. The relative reduction of $k^2$ is $\varepsilon_b/\varepsilon$, which vanishes at $T_0$. With $\varepsilon_b=7$, $k$ is 0.7557 at 50 K and 0.7545 at 90 K below $T_0$, against the ideal 0.7573. Strict constancy therefore belongs to the limit $\varepsilon_b\ll4\pi\chi$.

### Static stress

Under a constant axial stress, the first equation of state contains $-(A+2Q\sigma)P$ in place of $-AP$. The spontaneous state follows from $bP_0^2=A+2Q\sigma$. Its stiffness is $-(A+2Q\sigma)+3bP_0^2=2bP_0^2$, the same function of $P_0$ as before. In $(\ast)$ the factor $P_0^2$ cancels again, and $k$ is unchanged.

The stress only moves the transition, by $2Q\sigma/a$. A compression of 50 MPa moves it by $-16.4$ K, and the computed $k$ at 340 K is still 0.757. The statement holds as long as $A+2Q\sigma>0$ and the polarization stays on the axis. In a crystal with several equivalent polar axes, such as BaTiO$_3$, compression along the polarization favours a transverse polarization, and the bar may switch to it.

### Bias field

With a bias field parallel to $P$, the equation of state at zero stress gives $-A=E/P-bP^2$. The stiffness becomes

$$\frac1\chi=-A+3bP^2=2bP^2+\frac EP .$$

Inserting this in $(\ast)$ and dividing numerator and denominator by $2P^2$,

$$k^2=\frac{2Q^2}{s\left(b+\dfrac{E}{2P^3}\right)+2Q^2} .$$

Below $T_0$, a parallel bias thus lowers the coupling. Above $T_0$, where $k$ vanishes without bias, it creates one. At 50 K below $T_0$, a bias of 10 kV/cm reduces $k$ from 0.757 to 0.744.

At $T=T_0$ the instability term vanishes and $E=bP^3$. The bracket is then $3b/2$, and

$$k^2(T_0)=\frac{4Q^2}{3bs+4Q^2} ,$$

whatever the strength of the field. The purely cubic equation of state explains this: with $A=0$, the stiffness is $1/\chi=3bP^2$ at every field, so $P^2$ cancels in $(\ast)$. For the example $k(T_0)=0.688$, and the formula was confirmed at 1, 10 and 30 kV/cm.

The order of limits therefore matters. If $T\to T_0$ from below at zero bias, $k$ tends to 0.757. If the bias is removed while $T=T_0$, $k$ tends to 0.688. Above $T_0$ at zero bias it is zero. A finite bias joins these values continuously, because $P$ and $\chi$ are then smooth functions of temperature.

### A sextic term

Further below the transition, higher powers of $P$ matter. Add $\tfrac16cP^6$ to $G$, with $c>0$. The spontaneous state obeys $A=bP_0^2+cP_0^4$, and its stiffness is

$$\frac1\chi=-A+3bP_0^2+5cP_0^4=2bP_0^2+4cP_0^4=2(b+2cP_0^2)P_0^2 .$$

The quartic coefficient is replaced by $b+2cP_0^2$, and $(\ast)$ gives

$$k^2=\frac{2Q^2}{s\,(b+2cP_0^2)+2Q^2} .$$

Since $P_0$ grows on cooling, $k$ now falls. As $T\to T_0$, $P_0\to0$ and the ideal value returns. The ideal value holds as long as $2csP_0^2\ll bs+2Q^2$, for which $2cP_0^2\ll b$ is sufficient.

At the tricritical point, $b=0$, so $P_0^2=\sqrt{A/c}$ and

$$k^2=\frac{Q^2}{s\sqrt{cA}+Q^2} .$$

For isothermal signals this tends to 1 at the transition, in agreement with the limit $b\to0$ found earlier, but it depends on temperature. A second-order transition alone is therefore not enough for a constant $k$: the contribution of the sextic term must also be small.

### Adiabatic signals

A fast vibration leaves no time for heat to flow. Let $C$ be the heat capacity per volume at fixed $P$ and $\sigma$, and $\lambda$ the thermal expansion at fixed $P$. The strain gains a term $\lambda(T-T_0)$. Since $dG=E\,dP-x\,d\sigma-S\,dT$, the entropy obeys

$$dS=-aP\,dP+\lambda\,d\sigma+\frac CT\,dT .$$

The first term comes from the temperature dependence of $-\tfrac12AP^2$. Setting $dS=0$ gives $dT=(T/C)(aP\,dP-\lambda\,d\sigma)$. A temperature change adds $aP\,dT$ to $dE$ and $\lambda\,dT$ to $dx$. Around $P_0$, therefore,

$$dE=P_0^2\left(2b+\frac{Ta^2}{C}\right)dP-P_0\left(2Q+\frac{Ta\lambda}{C}\right)d\sigma ,$$

$$dx=P_0\left(2Q+\frac{Ta\lambda}{C}\right)dP+\left(s-\frac{T\lambda^2}{C}\right)d\sigma .$$

These are the isothermal equations with

$$b\to b+\frac{Ta^2}{2C},\qquad Q\to Q+\frac{Ta\lambda}{2C},\qquad s\to s-\frac{T\lambda^2}{C} .$$

The factor $P_0^2$ cancels as before. What remains is a weak dependence on the absolute temperature, with no singularity at $T_0$. For $C=3.0\times10^6$ J/(m$^3$ K) and $\lambda=10^{-5}$ K$^{-1}$, $k$ lies between 0.756 and 0.757 over the whole table.

### Sizes of the corrections

With $c=2.0\times10^{10}$ V m$^9$/C$^5$, a rough value on the BaTiO$_3$ scale, the example gives:

| $T_0-T$ (K) | $k$, sextic term | $k$, sextic, $\varepsilon_b$, adiabatic |
|---|---|---|
| 1 | 0.756 | 0.755 |
| 10 | 0.747 | 0.746 |
| 50 | 0.714 | 0.712 |
| 90 | 0.689 | 0.686 |

The sextic term is the largest of these three corrections at 10 K and beyond. With all three included, $k$ at 90 K is 9% below the ideal value. From 10 K to 90 K below $T_0$ it falls by 8%, while the ideal $\varepsilon$ falls nine-fold over the same interval.

### How close to $T_0$ the theory can be used

Two restrictions tighten near the transition. The first is the size of the signal. At zero stress the curve $E(P)=-AP+bP^3$ has a minimum where $P^2=A/(3b)$, that is, at $P=P_0/\sqrt3$. There $bP^3=AP/3$, so the field has the magnitude

$$E_c=\tfrac23AP=\frac{2AP_0}{3\sqrt3} .$$

This is the field at which a uniformly polarized crystal becomes unstable to reversal. It scales as $(T_0-T)^{3/2}$ and is 16.7 kV/cm at 50 K but 0.047 kV/cm at 1 K below $T_0$. Small-signal coefficients require alternating fields well below $E_c$.

The second restriction is thermal fluctuation. Give a nonuniform polarization the extra energy density $\tfrac12g|\nabla P|^2$. If the strain is taken to adjust freely everywhere, a fluctuation of wavevector $\mathbf q$ has the stiffness $1/\chi+gq^2$. By equipartition its mean square is proportional to $k_BT/(1/\chi+gq^2)$, so the correlation function $K(r)$ satisfies

$$\left(\frac1\chi-g\nabla^2\right)K(r)=k_BT\,\delta(\mathbf r),\qquad K(r)=\frac{k_BT}{4\pi gr}\,e^{-r/\xi},\qquad \xi^2=g\chi .$$

Mean-field theory needs the correlation at distance $\xi$ to be small compared with $P_0^2$:

$$\frac{K(\xi)}{P_0^2}=\frac{k_BT}{4\pi\mathrm e\,g\,\xi P_0^2}\ll1,\qquad \mathrm e=2.718\ldots$$

For a rough $g=10^{-10}$ V m$^3$/C the ratio is 0.07 at 50 K, 0.17 at 10 K and 0.54 at 1 K below $T_0$. The ratio understates the effect on the response. The singular part of the fluctuation free energy is $-k_BT\,\chi^{-3/2}/(12\pi g^{3/2})$ with $1/\chi=2(A+2Q\sigma)$. Differentiated twice with respect to $\sigma$, it changes the compliance step $2Q^2/b$ by a fraction equal to $\mathrm e$ times the ratio: 0.18 at 50 K, 0.46 at 10 K and more than 1 at 1 K. By this estimate, mean-field theory fails at the 1 K row of the tables and is doubtful at the 10 K row. The estimate leaves out the electrostatic energy of polarization waves that carry bound charge. In a crystal with a single polar axis, this energy strongly suppresses all waves except those running nearly across the axis, and the fluctuations can be far weaker than the ratio suggests. With several equivalent polar axes, transverse polarization can cancel much of the bound charge, and the reduction is smaller. The estimate also leaves out elastic constraints: a wave running across the polar axis cannot change the axial strain, so its stiffness at small $q$ is at least the clamped value $1/\chi^x$. This constraint moves the ratio the other way. With $1/\chi^x$ in place of $1/\chi$, the length $\xi$ shrinks by $\sqrt{1-k^2}$ while $P_0$ is unchanged, so $K(\xi)/P_0^2$ grows by the factor 1.53, to 0.10, 0.26 and 0.83. The two omitted effects thus oppose each other. The ratio is an order-of-magnitude guide: it is not an upper bound, a sharp boundary of the theory or a correction to $k$.

### First-order contrast and the real material

For $b<0$ and $c>0$ the transition is first order. At the transition temperature $T_1$ the polar and nonpolar states have equal energy. With $P^2$ divided out, equal energy and equilibrium require

$$-\frac A2+\frac{bP^2}4+\frac{cP^4}6=0,\qquad -A+bP^2+cP^4=0 .$$

Subtracting half the second equation from the first leaves $-bP^2/4-cP^4/3=0$, so $P^2=-3b/(4c)$. The second equation then gives $-A=3b^2/(16c)$, which means $T_1=T_0+3b^2/(16ac)$. The formula for $k^2$ with the sextic term still applies, and $b+2cP^2=|b|/2$ at the transition.

For $b=-8.0\times10^8$ V m$^5$/C$^3$ and the other constants unchanged, $T_1=399$ K and $P$ jumps to 17.3 $\mu$C/cm$^2$. The coupling factor is 0.933 at the transition and 0.784 at 50 K below it. The permittivity stays finite, 4706 at the transition. The coupling varies because $b+2cP_0^2$ is not constant: it starts from the small value $|b|/2$ and grows quickly on cooling.

BaTiO$_3$ itself becomes ferroelectric near 400 K through a first-order transition. At room temperature its polarization is roughly 25 $\mu$C/cm$^2$. For a single-domain crystal along the polar axis, the relative permittivity is very roughly 200, $d$ is about 90 pC/N and $k$ is between 0.5 and 0.6. The ideal model at 300 K gives 17 $\mu$C/cm$^2$, 936, 317 pC/N and 0.757. Its permittivity and piezoelectric coefficient are thus several times too large, and its coupling is too high. One assumption that the real material breaks is the positive, dominant quartic term. In the first-order model, that change makes $k$ vary by 0.15 within 50 K. At 300 K that model gives 28 $\mu$C/cm$^2$, 308, 168 pC/N and 0.73. It narrows the gap in permittivity and piezoelectric coefficient, but with these rough constants it does not account for the lower measured coupling. Ceramic devices also contain many domains whose walls can move, an effect not estimated here.

A nearly constant coupling factor can thus be expected of a single-domain bar under these conditions: a second-order transition with $2cP_0^2\ll b$, a negligible background permittivity, no bias field, small signals, constants $b$, $s$ and $Q$ that hardly vary with temperature, and a temperature outside the fluctuation region. The sextic condition favours temperatures close to $T_0$ and the fluctuation condition favours temperatures further away, so a given crystal may offer only a narrow range, or none. Where all the conditions hold, it is the convertible fraction of energy that is stable. The charge per unit force and the capacitance still vary strongly with temperature. The computed values behind both tables are listed in the numerical output.

## Table of computed values

```
Rough inputs:
T0 = 390 K, a = 6.70e+05 V m/(C K)
b = 2.00e+09 V m^5/C^3, Q = 0.11 m^4/C^2
s = 9.0 1/TPa, background eps_b = 7
sextic c = 2.0e+10 V m^9/C^5
C = 3.0e+06 J/(m^3 K), lam = 1.0e-05 1/K
gradient g = 1.0e-10 V m^3/C
Gaussian: a = 7.455e-05 1/K, b = 2.476e-12 cm^3/erg
Gaussian: Q = 1.224e-12 cm^3/erg, s = 9.00e-13 cm^2/dyn
Ideal: T0-T (K), P0 (uC/cm2), eps, d (pC/N), sE (1/TPa), k
     1    1.83     84284   3005.0   21.10 0.7573
    10    5.79      8428    950.3   21.10 0.7573
    50   12.94      1686    425.0   21.10 0.7573
    90   17.36       936    316.8   21.10 0.7573
log slopes in T0-T: eps -1.0000, d -0.5000
closed form: k^2 = 0.5735, k = 0.7573
1 MPa cycle at 50 K: work in 10.550 J/m^3
  returned 4.500, converted 6.050 J/m^3
clamped/free permittivity = 0.4265
sE above T0 = 9.00 1/TPa
stress -50 MPa: T0 shift -16.42 K, k = 0.7573
bias 10 kV/cm: k = 0.6875 at T0, 0.7436 at 50 K below
k with: T0-T (K), eps_b, sextic, adiabatic, all three
     1 0.7572 0.7562 0.7564 0.7553
    10 0.7570 0.7470 0.7565 0.7460
    50 0.7557 0.7141 0.7565 0.7121
    90 0.7545 0.6893 0.7566 0.6861
T0-T (K), coercive field (kV/cm), xi (nm), fluctuation/P0^2
     1    0.047    8.64 0.543
    10    1.493    2.73 0.168
    50   16.688    1.22 0.067
first-order model: b = -8.0e+08 V m^5/C^3
  transition 398.96 K, P jumps to 17.32 uC/cm2
  0 K below it: k = 0.9330, eps = 4706
  50 K below it: k = 0.7840, eps = 539
```
